Write-error tail of a perpendicular magnetic bit with an initial tilt, part 2

A transverse field tilts a magnetic bit from +z and is removed suddenly as a write pulse of length t begins. How does the tilt change the write-error rate WER_b, the probability that mz > 0 afterwards?

The unit vector m has mz = cos θ. Ms is the saturation magnetization, V the volume, Hk the perpendicular anisotropy field, Hx the transverse field along x, γ the gyromagnetic ratio, α the damping constant, i = I/I_c0 the current over its critical value, ω = γμ₀Hk, τ = (1 + α²)/(αω), and E_B = ½ μ₀MsHkV the barrier at Hx = 0. Units are SI.

Δ = E_B/(kT),  b = Hx/Hk,  0 ≤ b < 1.   (4)

With the field on, the energy and barrier are

E/(kT) = Δ(mx² − 2b mx + my²)
= Δ[(mx − b)² + my²] − Δb².   (6)

E_B(b)/(kT) = Δ(1 − b)².   (10)

For a flat Gaussian cloud and a small failing disc of radius s,

p(x, y) = (Δ/π) exp{−Δ[(x − b)² + y²]}.   (1)

P_b ≈ πs² p(0, 0) = Δs² exp(−Δb²).   (2)

After removal, without noise,

dm/dt = −[ω/(1 + α²)] { mz m×ẑ + α(mz − i) m×(m×ẑ) }.   (11)

dθ/dt = (i − cos θ) sin θ/τ.   (14)

Starts with θ < θ_c fail; for long pulses

θ_c² = C_i exp[−2(i − 1)t/τ],
C_i = 2^{2i/(i+1)} [(i − 1)/i]^{2/(i+1)}.   (19)

With s_c = sin θ_c, Z_b normalizing the starting density and I₀ the modified Bessel function,

WER_b = (2π/Z_b) e^{−Δb²} ∫₀^{s_c} s e^{−Δs²} I₀(2Δbs)/√(1 − s²) ds.   (22)

R ≤ WER_b/WER_0 ≤ R I₀(2Δbs_c),  R = e^{−Δb²} Z_0/Z_b.   (23)

For large Δ, with f(r) = (1 − r²)^{−1/2},

Z_b ≈ (π/Δ)[f(b) + ∇²f(b)/(4Δ)].   (25)

∇²f = 2(1 − r²)^{−3/2} + 3r²(1 − r²)^{−5/2} = (2 + r²)(1 − r²)^{−5/2}.   (26)

Z_b/Z_0 ≈ (1 − b²)^{−1/2} {1 + [(2 + b²)/(1 − b²)² − 2]/(4Δ)}.   (27)

WER_b/WER_0 → √(1 − b²) exp(−Δb²).   (28)

**2. Pulse time, thermal noise and a device example**

*Symbols and results carried over*

The barrier divided by kT is Δ, the sine of the initial tilt is b = Hx/Hk, the overdrive is i = I/I_c0 > 1, and τ = (1 + α²)/(αω) is the damping time, with ω = γμ₀Hk. Starts inside a cone of angle θ_c fail to switch, and s_c = sin θ_c. For long pulses θ_c² = C_i exp[−2(i − 1)t/τ], equation (19). Without noise during the pulse, the ratio of error rates with and without tilt tends to R = e^{−Δb²} Z_0/Z_b ≈ √(1 − b²) e^{−Δb²}, once 2Δbs_c ≪ 1.

*What the factor is worth in pulse time*

Without tilt, and for a small cone, the integral in (22) is s_c²/2. With Z_0 ≈ π/Δ,

WER_0 ≈ (2π)(Δ/π)(s_c²/2) ≈ Δθ_c² = ΔC_i exp[−2(i − 1)t/τ].   (29)

By (25) and (26), Z_0 is larger than π/Δ by the relative amount 1/(2Δ), so (29) is too high by about that fraction.

A tilted bit reaches a given error rate with a shorter pulse. Let the pulse be shortened by δt at fixed current, and require WER_b(t − δt) = WER_0(t). If both pulses are in the tail, shortening multiplies the error by exp[2(i − 1)δt/τ], while the tilt multiplies it by (28). The product must be one:

√(1 − b²) exp(−Δb²) exp[2(i − 1)δt/τ] = 1.   (30)

Taking the logarithm and solving for δt gives

δt = τ [Δb² − ½ ln(1 − b²)] / [2(i − 1)].   (31)

The saving does not depend on the target error rate, because both tails fall at the same rate.

*A worked example*

Take a disc of diameter 30 nm and thickness 1.6 nm, with Ms = 1000 kA/m, μ₀Hk = 400 mT, α = 0.010 and T = 300 K. These are rough values for a CoFeB free layer on MgO. A transverse field of 100 mT is removed at the onset of a 6.0 ns pulse with i = 3. The volume is π(30 nm)²(1.6 nm)/4 = 1131 nm³, and

E_B = ½(10⁶ A/m)(0.400 T)(1.131×10⁻²⁴ m³) = 2.26×10⁻¹⁹ J = 1.412 eV.

Division by kT gives Δ = 54.61. The tilt is b = 100/400 = 0.25, an angle of 14.5°, and Δb² = 3.413. The precession period is 89.2 ps, so τ ≈ 89.2 ps/(2π × 0.010) = 1.420 ns.

For i = 3, C_i = 2^{3/2}(2/3)^{1/2} = 2.309. The exponent in (19) is 4 × 6.0/1.420 = 16.90, and θ_c = 3.25×10⁻⁴ rad. Integrating the full vector equation (11) backward from the equator gives the same angle to the five digits printed. The tail parameter is 2Δbs_c = 0.0089, well below one.

Equation (29) gives WER_0 ≈ 54.61 × (3.2464×10⁻⁴)² = 5.755×10⁻⁶. Direct integration of the Boltzmann distribution over the cone gives 5.702×10⁻⁶. The difference is 0.9%, as expected from 1/(2Δ). With the tilt, the direct result is 1.82×10⁻⁷. The ratio is 0.0318, of which exp(−3.413) = 0.0329 is the main part and Z_0/Z_b = 0.9666 the rest. The leading form √(1 − b²) is 0.9682, and the correction in (27) lowers it to 0.9667.

The approach to the tail can be followed by changing the pulse length and holding everything else fixed. The ratio is 0.844 at 1 ns, 0.061 at 2 ns, 0.0333 at 3 ns and 0.0319 at 4 ns. At 1 ns the cone is wide enough to contain much of both distributions, and the tilt hardly matters. The upper bound in (23) is then 87, which is correct but useless, since the ratio is already below one. At 3 ns the bound is 0.0348 and has become informative.

From (31), δt = 1.420 ns × (3.413 + 0.032)/4 = 1.22 ns. The tilted error rate for a pulse of 4.78 ns is 5.69×10⁻⁶ by direct integration, compared with 5.70×10⁻⁶ for the untilted bit at 6.0 ns.

*Thermal noise during the pulse*

The noiseless premise has to be examined, because the failing starts lie within 3×10⁻⁴ rad of the pole while thermal motion explores angles near 0.1 rad. Noise can carry a tilted bit back to the pole, or push a bit off it.

Near the pole use transverse axes that rotate with the precession. Isotropic white noise remains isotropic and white in these axes. One component x then obeys

dx = λx dt + √(2D) dW,  λ = (i − 1)/τ,   (32)

where W is a standard Wiener process. The strength D follows from equilibrium without current. There i = 0 and λ = −1/τ, so the mean square obeys d⟨x²⟩/dt = −2⟨x²⟩/τ + 2D. It is stationary at ⟨x²⟩ = Dτ. Equilibrium in the untilted well requires ⟨x²⟩ = 1/(2Δ), hence

D = 1/(2Δτ).   (33)

The current is assumed to add no noise and no heat, so that D keeps this value during the pulse. Multiplying (32) by e^{−λt} and integrating gives

x(t) = e^{λt}(x₀ + ξ),  ξ = √(2D) ∫₀ᵗ e^{−λt′} dW(t′).   (34)

At long times the noise acts like a random addition ξ to the starting value. Its variance is

⟨ξ²⟩ = 2D ∫₀ᵗ e^{−2λt′} dt′ → D/λ = 1/[2Δ(i − 1)].   (35)

The early noise counts most, since it is amplified longest. The sum x₀ + ξ has mean b along the tilt and, in each component, the variance

1/(2Δ) + 1/[2Δ(i − 1)] = (1/2Δ) i/(i − 1).   (36)

The flat special case now applies again, with Δ replaced in the Gaussian by

Δ_eff = Δ(i − 1)/i.   (37)

Once the angle is large compared with its thermal spread, the remaining journey to the equator is nearly deterministic, and θ_c keeps its meaning as the critical value of the effective start. To leading order in 1/Δ and b²,

WER_0 ≈ Δ_eff θ_c²,  WER_b/WER_0 ≈ exp[−Δb²(i − 1)/i].   (38)

Only for large overdrive does this return to exp(−Δb²). At i = 3 a third of the exponent is lost.

This linear argument can be compared with the full problem on the sphere. Let v(θ, t) be the probability that a bit starting at θ has mz > 0 after a time t. It obeys the backward Kolmogorov equation

∂v/∂t = (1/τ)(i − cos θ) sin θ ∂v/∂θ + [D/sin θ] ∂(sin θ ∂v/∂θ)/∂θ,   (39)

with v = 1 in the upper hemisphere and 0 in the lower one at t = 0. The first term carries the drift (14), and the second is diffusion on the sphere for a function without azimuthal dependence. The tilted starting distribution does depend on azimuth, but v does not, so only the distribution of θ is needed.

A numerical solution for the example gives 3.82×10⁻⁶ without tilt and 3.77×10⁻⁷ with it. The ratio is 0.0987, so its negative logarithm is 2.315, whereas (38) gives 3.413 × 2/3 = 2.275. At i = 6, with the pulse shortened to keep (i − 1)t fixed, the corresponding values are 2.880 and 2.844. These numbers come from a single grid of 1600 angles and 4000 time steps, so their last digits are uncertain. Part of the small excess comes from the normalization Z_b of the starting density, which (38) omits: −ln(Z_0/Z_b) = 0.034.

In this example noise has opposite effects on the two error rates. It lowers the untilted one from 5.70×10⁻⁶ to 3.82×10⁻⁶, close to the predicted factor 2/3, because it spreads the effective starts away from the pole. It raises the tilted one by a factor 2.1, because a broader cloud reaches the pole more easily. The linear theory gives this factor as

[(i − 1)/i] exp(Δb²/i) = (2/3) exp(1.138) = 2.08.   (40)

The pulse saving shrinks as well. In the linear theory the tail still falls at the rate 2(i − 1)/τ, so the logarithm of (38) gives

δt ≈ τΔb²/(2i).   (41)

For the example this is 0.81 ns instead of 1.22 ns. As i approaches one from above, the noiseless result (31) diverges, while (41) stays finite. The noiseless formula is therefore least trustworthy where it promises most. The linear theory has its own limit there. It replaces cos θ by 1 over angles with θ² of order 1/[Δ(i − 1)], which requires Δ(i − 1)² ≫ 1. At i = 1.1 this fails, since Δ(i − 1)² is only 0.55, and neither (38) nor (41) can then be relied on without solving the full problem on the sphere.

*How sudden the removal must be*

Suppose that the field falls linearly to zero in a time t_r before the current is switched on. For small tilts combine the components into ζ = mx + j my, where j is the imaginary unit. With damping neglected and mz ≈ 1, precession gives dmx/dt = −ωmy and dmy/dt = ω[mx − b(t)], or

dζ/dt = jω[ζ − b(t)],  b(t) = b(1 − t/t_r),  ζ(0) = b.   (42)

The difference η = ζ − b(t) starts at zero. Since db/dt = −b/t_r, it obeys dη/dt = jωη + b/t_r. Integration up to t_r, where b(t) = 0 and η = ζ, gives

ζ(t_r) = (b/t_r) ∫₀^{t_r} e^{jω(t_r − t′)} dt′ = b (e^{jωt_r} − 1)/(jωt_r).   (43)

Using |e^{ja} − 1| = 2|sin(a/2)|, the remaining tilt is

|ζ(t_r)| = b |sin X|/X,  X = ωt_r/2.   (44)

The removal is sudden when X ≪ 1, that is, when the ramp is short compared with the precession period. A slow ramp lets the magnetization follow the field back to the pole, and the benefit disappears.

For a 20 ps ramp, X = π × 20/89.2 = 0.704 and (44) gives 0.919b. The full equation of motion gives 0.918b. The noiseless factor exp(−Δb²) rises from 0.033 to 0.056, because the exponent contains the square of the tilt. For a 100 ps ramp the equation of motion leaves only 0.093b, compared with 0.105b from (44). The factor is then 0.97, and almost nothing has been gained.

*Preparing the tilted state*

The field must also be on long enough. Starting from the pole, and without noise, a hold of 10 ns brings m close to its tilted equilibrium, with a remaining distance of about 0.11% of the tilt. During the hold the barrier falls from 54.6 kT to 54.61 × 0.75² = 30.7 kT, by (10). For a bit already in equilibrium in the tilted well, one escape attempt per precession period over 10 ns gives, as a rough estimate, 112 e^{−30.7}, or about 5×10⁻¹². This does not cover an abrupt switch-on. The thermal cloud is then still centred on the pole, and by (6) a start at mx = −(1 − 2b), my = 0 already has the energy of the saddle at mx = 1. Its Boltzmann weight relative to the pole is exp[−Δ(1 − 2b)²] = e^{−13.7}. Integration over the untilted cloud gives a fraction 1.8×10⁻⁷ of starts above the saddle energy. Without noise only these starts can cross the equator, and damping stops some of them, so the fraction is an upper limit on such crossings. This limit is comparable to the tilted error rates above. For the bit being written such a crossing is not a write error, but for a bit that feels the field and must keep its state it is a possible disturbance. The estimate of 5×10⁻¹² applies only if the field rises slowly compared with the precession period, and a larger b reduces either margin quickly.

*Comparison with real junctions*

The current that the example requires can be estimated by balancing torques near the pole. A current I with spin efficiency η_s delivers transverse angular momentum at the rate (ħ/2e)η_s I sin θ, and the layer carries angular momentum MsV/γ. The resulting rate of change of angle equals the damping rate αγμ₀Hk sin θ when

I_c0 = 2eαμ₀MsHkV/(ħη_s) = 4eαE_B/(ħη_s).   (45)

With η_s = 0.60 this is 22.9 µA, and the write current is 68.7 µA, or 9.7 MA/cm². For a resistance-area product of 5 Ω µm² the junction voltage is 0.49 V, below the rough 1 V scale at which thin MgO barriers become endangered. The transverse field is harder to supply. A straight wire 50 nm away would need I = 2πrB/μ₀ = 25 mA to produce 100 mT. At 10 mT, Δb² would be only 0.034, and the effect a few per cent. Of the effects evaluated here, noise during the pulse is unavoidable in a real device: it changes the predicted factor from 0.032 to 0.099. A ramp that is not short compared with 89 ps can remove the effect altogether.

Temperature enters through Δ. At 358 K, with E_B and b held fixed, Δ = 45.8 and exp(−Δb²) = 0.057. In a real layer Ms and Hk also change with temperature. From (4), Δb² = μ₀MsVHx²/(2HkkT), so at fixed applied field a smaller Hk increases the exponent, while a smaller Ms at fixed Hk reduces it. Since Hk includes demagnetization, the two do not vary independently in a real layer.

The macrospin picture is itself marginal here. In a domain wall the exchange energy density A(dθ/dx)² balances the anisotropy energy density K sin²θ, with K = E_B/V. The slope at the wall centre is √(K/A), and a turn by π at that slope takes a width π√(A/K). For A = 15 pJ/m this is 27 nm, close to the diameter of 30 nm. Non-uniform reversal is therefore not excluded, and its effect on the tail has not been calculated here.

Finally, the law depends on where the error disc lies relative to the untilted cloud. Suppose that a tilted polarizer, or a transverse field present only during the pulse, moves a small disc to a point c in the projected plane while the untilted cloud stays centred on the axis. Without noise during the pulse, the flat Gaussian (1) then gives the ratio exp(−Δ|c − b|²)/exp(−Δ|c|²), with b now the tilt vector. A small tilt toward c raises the error rate. A weak static transverse field acts differently: it moves the disc and the untilted cloud by nearly the same amount, so an additional tilt b still gives a factor close to exp(−Δb²). The numerical output below lists the values used in the example.

Numbers as computed

```
diameter, thickness: 30.0, 1.6 nm
saturation magnetization: 1000 kA/m
anisotropy field, transverse field: 400, 100 mT
damping: 0.010; temperature: 300 K
overdrive i: 3.0; pulse: 6.0 ns
energy barrier: 1.412 eV
Delta: 54.61
tilt b: 0.250 (angle 14.48 deg)
precession period: 89.2 ps
tau: 1.420 ns
cone constant C_i: 2.3094
critical cone, motion: 3.2464e-04 rad
critical cone, formula: 3.2464e-04 rad
tail parameter 2 Delta b s_c: 0.0089
Delta b^2: 3.413
exp(-Delta b^2): 0.03294
Z_0/Z_b: 0.96658; sqrt(1-b^2): 0.96825
limit of WER ratio: 0.03184
WER without tilt, no noise: 5.702e-06
WER with tilt, no noise: 1.815e-07
pulse 1.000 ns: WER ratio 0.84386, upper bound 86.79802
pulse 2.000 ns: WER ratio 0.06078, upper bound 0.10299
pulse 3.000 ns: WER ratio 0.03332, upper bound 0.03483
pulse 4.000 ns: WER ratio 0.03192, upper bound 0.03201
pulse 4.777 ns: WER ratio 0.03185, upper bound 0.03186
pulse 6.000 ns: WER ratio 0.03184, upper bound 0.03184
largest log deviation over Delta, b scan: 0.00369
pulse time saved: 1.223 ns
WER with tilt, shortened pulse: 5.693e-06
WER without tilt, noise kept: 3.820e-06
WER with tilt, noise kept: 3.772e-07
i=3, noise kept: WER ratio 0.09873, -ln 2.315
i=3, linear noise law Delta b^2 (i-1)/i: 2.275
i=6, noise kept: WER ratio 0.05615, -ln 2.880
i=6, linear noise law Delta b^2 (i-1)/i: 2.844
ramp 20 ps: tilt left/b 0.918, law 0.919
ramp 20 ps: factor exp 0.0564
ramp 100 ps: tilt left/b 0.093, law 0.105
ramp 100 ps: factor exp 0.9709
field hold 10 ns: unsettled part of tilt 1.13e-03
barrier with field on: 30.72 kT
at 358 K, same barrier: Delta 45.76
at 358 K: exp(-Delta b^2) 0.05726
spin efficiency: 0.60; RA: 5.0 ohm um2
critical, write current: 22.9, 68.7 uA
write current density: 9.72 MA/cm2
junction voltage: 0.486 V
exchange stiffness: 15.0 pJ/m
wall width: 27.2 nm
```
